# Critical wavelength of the Asaro–Tiller–Grinfeld instability: two derivations, part 2

When does a weak ripple on a stressed solid lower the total energy? The solid fills \(y<h(x)\), with \(h=a\cos kx\), \(k=2\pi/\lambda\), \(ak\ll1\) and straight ridges along \(z\). Tension is positive, and \(\langle\cdot\rangle\) averages over a wavelength. \(E\) is Young's modulus, \(\nu\) Poisson's ratio, \(\gamma\) the surface energy per area, \(\sigma_0\) the initial stress along \(x\) and \(e_z\) the fixed strain along \(z\). Displacements at depth are fixed. Formulas hold in any consistent units.

The first derivation compared the rippled body with the flat one. The ripple acts as a shear load \(\sigma_0h'\) and adds stresses \(s_{xx}=\varphi_{yy}\), \(s_{yy}=\varphi_{xx}\), where

\[
\varphi_{xxxx}+2\varphi_{xxyy}+\varphi_{yyyy}=0 .
\]

At the surface,

\[
\sigma_{xx}=\sigma_0(1-2ak\cos kx). \tag{4}
\]

With \(L\) and \(Q\) the parts of the elastic energy linear and quadratic in the added strain, \(u_x\) the surface displacement along \(x\), \(n_x\) the \(x\) component of the outward normal, and \(w_0=(1-\nu^2)\sigma_0^2/(2E)\), the elastic and total energy changes per mean surface area are

\[
\Delta U=L+Q=\frac{L}{2}=-\frac{\sigma_0}{2}\langle h'u_x\rangle . \tag{6}
\]

\[
\Delta U=-\frac{(1-\nu^2)\sigma_0^2ka^2}{2E}=-w_0ka^2 . \tag{8}
\]

\[
\Delta F=\frac{\gamma k^2a^2}{4}-w_0ka^2=\frac{\gamma a^2}{4}\,k(k-k_c),\qquad k_c=\frac{4w_0}{\gamma}=\frac{2(1-\nu^2)\sigma_0^2}{E\gamma}. \tag{9}
\]

Ripples longer than \(\lambda_c=2\pi/k_c\) lower the energy.

The second derivation asks where added material costs least. For a small shape change \(\delta h\) with \(\langle\delta h\rangle=0\),

\[
\delta U=\langle w_s\,\delta h\rangle, \tag{10}
\]

where \(w_s\) is the elastic energy density at the surface. With tangential stress \(\sigma_t\) and strain \(\varepsilon_t\), and stress \(\sigma_{zz}\) along the ridges,

\[
w_s=\tfrac12(\sigma_t\varepsilon_t+\sigma_{zz}e_z)
=\frac{(1-\nu^2)\sigma_t^2}{2E}+\frac{Ee_z^2}{2}. \tag{11}
\]

The example is a SiGe layer (about 30% germanium) on silicon: \(E=120\) GPa, \(\nu=0.28\), equal misfit strain \(\varepsilon=-0.012\) in both directions, \(\gamma=7.5\) eV/nm². Hence \(\sigma_0=-2.00\) GPa, \(w_0=0.0959\) eV/nm³, \(k_c=0.0511\) nm⁻¹ and \(\lambda_c\simeq123\) nm.

### Surface stress from line forces

We still need \(\sigma_t\) along the ripple. Cut the body by a horizontal plane at the bottom of the troughs. The material above the plane is a layer of thickness \(h+a\), which to lowest order carries the force \(\sigma_0(h+a)\) per unit length in \(z\). Where the thickness varies, the forces on the two ends of an element \(dx\) differ by \(\sigma_0h'\,dx\). The element is at rest, so the body below must hold it back, and the element pulls the body with the opposite force. The flat body beneath thus receives the tangential force per area

\[
q(x)=\sigma_0h'(x)=-\sigma_0ak\sin kx .
\]

Consider first a single line force \(P\), per unit length in \(z\), acting at the origin of a flat half-space in the \(+x\) direction. Use polar coordinates with \(\theta\) measured from the \(+x\) axis, so that the solid occupies \(-\pi<\theta<0\), and try a purely radial stress

\[
\sigma_{rr}=\frac{C\cos\theta}{r},\qquad \sigma_{\theta\theta}=\sigma_{r\theta}=0 .
\]

The flat surface is free of force away from the origin. Radial equilibrium holds, since

\[
\frac{\partial\sigma_{rr}}{\partial r}+\frac{\sigma_{rr}}{r}=-\frac{C\cos\theta}{r^2}+\frac{C\cos\theta}{r^2}=0,
\]

and the angular equation contains only the vanishing components. Compatibility requires the sum of the in-plane stresses to be harmonic: that is the equation for \(\varphi\) in the first half, written for \(\varphi_{xx}+\varphi_{yy}\). The sum here is \(C\cos\theta/r=Cx/r^2\), the real part of \(C/(x+iy)\), which is harmonic.

The constant follows from the balance of a half-disc around the origin. The surrounding solid pulls on its arc with an \(x\) force

\[
\int_{-\pi}^{0}\sigma_{rr}\cos\theta\,r\,d\theta=C\int_{-\pi}^{0}\cos^2\theta\,d\theta=\frac{\pi C}{2}.
\]

Together with \(P\) this must vanish, so \(C=-2P/\pi\). The \(y\) force contains \(\int\cos\theta\sin\theta\,d\theta=0\). On the surface the stress along \(x\) is then

\[
\sigma_{xx}=-\frac{2P}{\pi x}.
\]

A push to the right compresses the material ahead and stretches the material behind.

Now add the line forces \(q(x')\,dx'\). Just below the surface, the contribution of a line force at horizontal distance \(u=x-x'\) is proportional to \(\sigma_{rr}\cos^2\theta\propto u^3/r^4\), which is odd in \(u\). Forces very near to \(x\) therefore cancel in pairs, and the integral is to be taken symmetrically about \(u=0\):

\[
s_{xx}(x)=-\frac{2}{\pi}\int_{-\infty}^{\infty}\frac{q(x-u)}{u}\,du
=\frac{2\sigma_0ak}{\pi}\int_{-\infty}^{\infty}\frac{\sin(kx-ku)}{u}\,du .
\]

Expand \(\sin(kx-ku)=\sin kx\cos ku-\cos kx\sin ku\). The first term gives an odd integrand and vanishes. In the second, \(\int_{-\infty}^{\infty}(\sin ku)/u\,du=\pi\) for \(k>0\). Hence

\[
s_{xx}=-2\sigma_0ak\cos kx,\qquad \sigma_t=\sigma_0(1-2ak\cos kx). \tag{12}
\]

Replacing \(\sigma_t\) by \(\sigma_{xx}\), and the surface by the nearby plane, changes only terms of second order. This agrees with (4). No elastic constant appears in (12): for an isotropic body the forces alone fix this stress.

### The threshold

Squaring (12) and keeping first order,

\[
w_s=\text{constant}-4w_0ak\cos kx .
\]

Material at a crest carries less elastic energy than material in a trough. Surface energy acts the other way. Its change is

\[
\delta F_s=\gamma\langle h'\,\delta h'\rangle=-\gamma\langle h''\,\delta h\rangle,
\]

where the second form follows by integrating by parts over a period. The total change is \(\delta F=\langle g\,\delta h\rangle\), with

\[
g=w_s-\gamma h''=\text{constant}+\left(\gamma k^2-4w_0k\right)a\cos kx . \tag{13}
\]

The function \(g\) is the energy per volume of material added at a point. If the bracket is positive, crests are the more expensive places, and moving material from crest to trough lowers the energy: the ripple decays. If it is negative, moving material from trough to crest lowers the energy, and the ripple can grow. The change of sign lies at \(k=4w_0/\gamma\), the same \(k_c\) as before.

The full energy follows too. For \(\delta h=\delta a\cos kx\),

\[
\frac{dF}{da}=\frac{a}{2}\left(\gamma k^2-4w_0k\right),\qquad
\Delta F=\frac{a^2}{4}\left(\gamma k^2-4w_0k\right),
\]

which is (9).

### From threshold to growth

Equation (13) also gives a rate, once a transport law is assumed. Let atoms diffuse along the surface from high to low \(g\), with a flux \(-M\,\partial_xg\) and a uniform mobility \(M>0\), while the solid stays in elastic equilibrium. Conservation of volume gives

\[
\frac{\partial h}{\partial t}=M\frac{\partial^2g}{\partial x^2},\qquad
\frac{da}{dt}=-Mk^2(\gamma k^2-4w_0k)a=M\gamma k^3(k_c-k)a .
\]

The rate is largest where \(3k^2k_c-4k^3=0\), at \(k=3k_c/4\). The fastest wavelength is \(4\lambda_c/3\), or 164 nm in the example. At \(\lambda_c\) itself the rate is zero, so the critical wavelength marks a boundary and does not predict the spacing of a grown pattern.

### What each derivation assumes

Both derivations share the small slope, the isotropic linear solid, the uniform initial stress, the fixed \(e_z\), and a \(\gamma\) that depends neither on orientation nor on strain. They use these assumptions differently.

The first compares two finished states. The factor one half in (6) requires an elastic energy quadratic in the added strain, and the method needs the displacement. In return it asks nothing of the path between the states, and it accepts a surface energy that has no derivative at zero slope. It also yields a comparison between solids. For a given load \(\sigma_0h'\), the equilibrium energy is the minimum of \(L+Q\) over all displacements. A stiffer solid has a larger \(Q\) for every displacement, so its minimum is less deep: it releases less, and its \(\lambda_c\) is longer.

The second compares neighbouring states. Equation (10) rests on stationarity and would hold for a non-quadratic elastic energy as well; linear elasticity enters through (11) and (12). It needs the stress at the surface only, and it supplies the driving force for transport. It does require the surface energy to change smoothly with slope, since otherwise \(g\) is undefined.

A facet shows the difference. Suppose that the flat surface is a crystal facet, on which a tilt creates steps and costs an extra \(\beta|h'|\) per area. Then (13) fails at zero slope, but the energy comparison still works. As \(\langle|\sin kx|\rangle=2/\pi\), the extra cost is \(2\beta ak/\pi\). At \(k=k_c/2\), equation (9) gives

\[
\Delta F=-\frac{\gamma k_c^2a^2}{16}+\frac{\beta k_ca}{\pi}.
\]

For small \(a\) the linear term wins, so the flat surface is metastable. A cosine ripple of this wavelength has a lower energy than the flat surface only above

\[
a=\frac{16\beta}{\pi\gamma k_c},
\]

although the energy already falls with growing \(a\) beyond half this value, where \(d\Delta F/da=0\). With an assumed \(\beta=0.2\) eV/nm², the threshold at \(2\lambda_c\) is

\[
a=\frac{16\times0.2}{\pi\times7.5\times0.0511}\ \text{nm}\simeq2.7\ \text{nm},
\]

a slope amplitude \(ak\) of 0.07. The ripple is still weak, but it is no longer infinitesimal.

### The model beside a real layer

The example's misfit, moduli and surface energy are of the size expected for such a SiGe layer, but \(\gamma\) is known only roughly, and \(\lambda_c\) is proportional to it. The isotropy assumption is certainly broken. With rough cubic constants \(C_{11}=155\), \(C_{12}=60\) and \(C_{44}=76\) GPa at the same misfit, numerical minimization gives \(\lambda_c\simeq141\) nm for a ripple along [100] and 158 nm along [110], which is 15% and 28% above the isotropic 123 nm. Loss of misfit through dislocations can matter more: if 20% of it is lost, \(\lambda_c\) grows by \(1/0.8^2\), to 192 nm. A real layer is also thin: at this misfit the equilibrium critical thickness for dislocations is of order 10 nm, no more than the decay depth \(1/k_c\simeq20\) nm, and thicker coherent layers are only metastable. A ripple can therefore reach the substrate. The forces that then keep the substrate covered, and the segregation of germanium, are left out here.

The direction of the cubic shift follows from the stiffness argument. The isotropic solid has the shear modulus \(E/[2(1+\nu)]\simeq47\) GPa, while the cubic one has 76 GPa for shear between the surface normal and [100]; its other constants for that ripple are nearly those of the isotropic solid. At the same misfit its initial stress, \((C_{11}+C_{12}-2C_{12}^2/C_{11})\,\varepsilon\), is only about 1% larger in magnitude, so the load is nearly the same. The cubic solid is stiffer, and it releases less. For a ripple along [110] the shear constant is the same, but the stiffness along the ripple rises from \(C_{11}=155\) GPa to \((C_{11}+C_{12}+2C_{44})/2\simeq184\) GPa, which reduces the release further.

The same argument bounds the influence of a stiffer substrate. While the interface stays flat, it adds no term to \(L\), because \(n_x=0\) there. Let the substrate have \(E=130\) GPa and the same \(\nu\), and hold the layer's stress at its value of \(-2.00\) GPa. The composite is stiffer than a body made of layer material throughout and softer than one made of substrate material throughout. Its \(\lambda_c\) therefore lies between 123 and 133 nm.

Two further corrections amount to a few percent. A surface under tension \(\tau\) loads the solid wherever it is curved: the normal traction \(\tau h''\), of amplitude \(\tau k^2a\), pushes inwards at the crests and pulls outwards at the troughs. Compared with the shear load \(|\sigma_0|ka\), its size is \(\tau k/|\sigma_0|\), which is 0.03 at \(k_c\) for an assumed \(\tau=7.5\) eV/nm². This is a ratio of loads, not the shift of \(\lambda_c\). In the compressed layer the normal load lengthens \(\lambda_c\) by about 2%. A tilted surface element also feels a different strain, which raises the surface cost by the fraction \(2\tau(\varepsilon_{yy}-\varepsilon_{xx})/\gamma\simeq0.04\), where \(\varepsilon_{xx}=-0.012\) and \(\varepsilon_{yy}\simeq0.009\) are the initial strains. Together they lengthen \(\lambda_c\) by about 6%, and under tension they shorten it by about as much, so surface stress breaks the equivalence of compression and tension. Both terms are of the order of the strain, like the nonlinear elastic effects that are neglected throughout. For a ripple that stays a pure cosine, finite amplitude weakens the release: the numerical minimum is 0.993 of formula (8) at \(ak=0.1\) and 0.971 at \(ak=0.2\). The deficit grows about fourfold when \(ak\) doubles, as a correction of relative order \((ak)^2\) should. This deficit belongs to the cosine shape: a ripple whose troughs sharpen as it grows can release more than (8) gives.

Finally, an unstable surface needs mobile atoms to change its shape. If surface diffusion has a barrier of 1.0 eV, an assumed round value, and the same prefactor at both temperatures, its rate at 300 K is \(6\times10^{-12}\) of that at 900 K. The mobility \(M\) carries a further factor \(1/T\), so the ratio of growth rates is about \(2\times10^{-11}\): a ripple that grows within a second at 900 K would need more than a thousand years at 300 K. Within this estimate, a layer that was still flat when it was cooled stays flat because its atoms hardly move, even though ripples longer than \(\lambda_c\) would lower its energy. The conclusion rests on the assumed barrier: with 0.6 eV the ratio of growth rates is only about \(6\times10^{-7}\), and the surface need not be frozen. The threshold therefore matters during growth and annealing. The remaining figures are in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough round values, SiGe layer on Si)
Young modulus: 120 GPa
Poisson ratio: 0.28
misfit strain: -0.012
surface energy: 7.5 eV/nm^2
RESULTS
initial stress sigma0: -2.000 GPa
releasable energy density (1-nu^2)s0^2/2E: 0.0959 eV/nm^3
critical wave number k_c: 0.05113 1/nm
decay depth 1/k_c: 19.56 nm
critical wavelength, formula: 122.89 nm
critical wavelength, formula: 1228.9 angstrom
critical wavelength, energy minimization: 122.89 nm
largest relative error of release formula: 7.5e-05
largest release at fixed a: 2.000 lambda_c
fastest by surface diffusion: 1.333 lambda_c
fastest wavelength, 4/3 lambda_c: 163.8 nm
RIPPLE OF AMPLITUDE 1 nm, energies in eV/nm^2
0.5 lambda_c: elastic -0.00980, surface 0.01961, sum 0.00980, full 0.00984
1.0 lambda_c: elastic -0.00490, surface 0.00490, sum -0.00000, full 0.00001
2.0 lambda_c: elastic -0.00245, surface 0.00123, sum -0.00123, full -0.00122
NEGLECTED EFFECTS
full / lowest-order release at ak = 0.1: 0.9926
full / lowest-order release at ak = 0.2: 0.9713
cubic constants C11, C12, C44: 155, 60, 76 GPa
cubic lambda_c, ripple along [100]: 141.4 nm
cubic lambda_c, ripple along [110]: 157.9 nm
substrate Young modulus: 130 GPa
lambda_c bound with substrate modulus: 133.1 nm
lambda_c after 20 % loss of misfit: 192.0 nm
assumed surface stress: 7.5 eV/nm^2
surface-stress traction / elastic traction: 0.031
facet cusp beta: 0.2 eV/nm^2 per unit slope
threshold amplitude at 2 lambda_c: 2.66 nm
threshold slope ak: 0.068
diffusion barrier: 1.0 eV
process and room temperature: 900, 300 K
diffusion rate, room / process: 6.3e-12
```
